# Why Schroedinger-Poisson is not exact for a one-electron dot: verification in Python

```python
"""Self-repulsion error of Schroedinger-Poisson for ONE electron in a 3D
isotropic harmonic dot.

Result under test: the eigenvalue is too high, to first order, by
    J = e^2 sqrt(2/pi) / (4 pi epsilon l),
and the total energy by J/2.
Symbols: l = sqrt(hbar/(m omega)) oscillator length; a* = effective Bohr
radius; lam = l/a* coupling. Model units: length l, energy hbar*omega.
u(r) = radial function with integral of u^2 equal to 1.
"""
import numpy as np
from math import comb, pi, sqrt, log, acos
from scipy import constants as const
from scipy.integrate import quad, dblquad, simpson
from scipy.linalg import eigh, eigh_tridiagonal, solve_banded
from scipy.special import erf, eval_genlaguerre, beta
from scipy.stats import poisson
from pyscf import gto

RMAX = 10.0


def lowest(diagonal, offdiagonal):
    w, c = eigh_tridiagonal(diagonal, offdiagonal, select='i',
                            select_range=(0, 0))
    return w[0], c[:, 0]


def hartree_potential(u, r, h):
    """Solve (r v)'' = -u^2/r with r v = 0 at r=0 and 1 at r=RMAX."""
    n = len(r)
    band = np.ones((3, n))
    band[1] = -2.0
    rhs = -h**2 * u**2 / r
    rhs[-1] -= 1.0
    return solve_banded((1, 1), band, rhs) / r


def schroedinger_poisson(lam, intervals=2000):
    h = RMAX / intervals
    r = h * np.arange(1, intervals)
    off = np.full(len(r) - 1, -0.5 / h**2)
    v = np.zeros_like(r)
    for _ in range(20):
        eigenvalue, c = lowest(1 / h**2 + r**2 / 2 + lam * v, off)
        u = c / sqrt(h * np.sum(c**2))
        v = hartree_potential(u, r, h)
    energy = eigenvalue - 0.5 * lam * h * np.sum(u**2 * v)
    return eigenvalue, energy, u, v, r, h


def two_electron_relative_energy(lam, intervals=4000):
    """Relative motion of two real electrons, opposite spins."""
    h = RMAX / intervals
    r = h * np.arange(1, intervals)
    return lowest(2 / h**2 + r**2 / 4 + lam / r,
                  np.full(len(r) - 1, -1 / h**2))[0]


# First-order self-repulsion: direct double integral of the density
j_formula = sqrt(2 / pi)


def shell(r):
    return 4 / sqrt(pi) * r**2 * np.exp(-r**2)


j_direct = 2 * dblquad(lambda s, r: shell(r) * shell(s) / r,
                       0, 8, 0, lambda r: r)[0]
assert abs(j_direct - j_formula) < 1e-7

# Bare dot and the Poisson potential of its density
e0, total0, u0, v0, r0, h0 = schroedinger_poisson(0.0)
assert abs(e0 - 1.5) < 1e-5
assert np.max(np.abs(v0 - erf(r0) / r0)) < 5e-5

# Second-order coefficient: matrix elements, series and closed form
for k in range(1, 5):
    norm = quad(lambda r: shell(r) * eval_genlaguerre(k, 0.5, r*r)**2,
                0, 9)[0]
    element = quad(lambda r: shell(r) * eval_genlaguerre(k, 0.5, r*r)
                   * erf(r) / r, 0, 9)[0]
    assert abs(element**2 / norm
               - 2 / pi * comb(2*k, k) / (16**k * (2*k + 1))) < 1e-8
s_formula = 2 / pi * (1 - pi / 3 + log(4 / (2 + sqrt(3))))
s_series = sum(comb(2*k, k) / (pi * 16**k * k * (2*k + 1))
               for k in range(1, 40))
assert abs(s_formula - s_series) < 1e-12

# Slopes and curvatures of the self-consistent solution
d = 0.1
plus, minus = schroedinger_poisson(d), schroedinger_poisson(-d)
slope_eig = (plus[0] - minus[0]) / (2 * d)
slope_tot = (plus[1] - minus[1]) / (2 * d)
curve_eig = (plus[0] + minus[0] - 2 * e0) / (2 * d**2)
curve_tot = (plus[1] + minus[1] - 2 * total0) / (2 * d**2)
assert abs(slope_eig - j_formula) < 1e-4
assert abs(slope_tot - j_formula / 2) < 1e-4
assert abs(curve_eig + 3 * s_formula) < 1e-4
assert abs(curve_tot + s_formula) < 1e-4

# To first order, the same J is a real cost when a second electron is added
slope_two = (two_electron_relative_energy(0.01)
             - two_electron_relative_energy(-0.01)) / 0.02
assert abs(slope_two - j_formula) < 2e-4

# Example inputs: rough values, small direct-gap III-V dot
mass, eps_s, eps_inf, length = 0.07, 13.0, 11.0, 5.0
temperature, gap, barrier, phonon = 4.0, 1400.0, 300.0, 36.0
eta, eps_buried, eps_oxide, radius = 0.5, 12.0, 4.0, 10.0
coulomb = const.e / (4 * pi * const.epsilon_0) * 1e12        # meV nm
hw = (const.hbar**2 / (mass * const.m_e * (length * 1e-9)**2)
      / const.e * 1e3)                                     # meV
bohr = (4 * pi * const.epsilon_0 * eps_s * const.hbar**2
        / (mass * const.m_e * const.e**2) * 1e9)           # nm
lam = length / bohr
shift = coulomb * j_formula / (eps_s * length)
assert abs(shift / hw - lam * j_formula) < 1e-7

eig, total, *_ = schroedinger_poisson(lam)
eig_fine, total_fine, *_ = schroedinger_poisson(lam, 4000)
assert abs(eig - eig_fine) < 2e-5

# Eigenvalue is the slope of the energy with occupation
x, weight = np.polynomial.legendre.leggauss(4)
integral = sum(0.5 * w * schroedinger_poisson(lam * (t + 1) / 2)[0]
               for t, w in zip(x, weight))
assert abs(integral - total) < 1e-6
eig_half = schroedinger_poisson(lam / 2)[0]

# Gaussian-basis solution, without and with exact exchange
mol = gto.M(atom='H 0 0 0', spin=1, verbose=0,
            basis={'H': [[0, [a, 1.0]] for a in
                         (0.2, 0.32, 0.5, 0.8, 1.3, 2.1)]})
core = mol.intor('int1e_kin') + 0.5 * mol.intor('int1e_r2')
overlap, repulsion = mol.intor('int1e_ovlp'), mol.intor('int2e')


def gaussian_solution(exchange, start):
    p = start
    for _ in range(40):
        fock = core + lam * np.einsum('ijkl,kl->ij', repulsion, p)
        fock -= exchange * lam * np.einsum('ikjl,kl->ij', repulsion, p)
        w, c = eigh(fock, overlap)
        p = np.outer(c[:, 0], c[:, 0])
    return w[0], p


eig_gauss, p_hartree = gaussian_solution(0.0, np.zeros_like(core))
eig_cured, _ = gaussian_solution(1.0, p_hartree)
assert abs(eig_gauss - eig_fine) < 3e-5
assert abs(eig_cured - 1.5) < 1e-6

# Flattened dot, l_z = eta*l: closed form against angular quadrature
def flat_factor(q):
    return sqrt(2 / pi) * acos(q) / sqrt(1 - q**2)


def flat_integrand(r, mu):
    g = 1 - mu**2 + mu**2 / eta**2
    return 2 * pi * r * np.exp(-r*r*g/2) / ((2*pi)**1.5 * eta)


flat_direct = dblquad(flat_integrand, -1, 1, 0, 12)[0]
assert abs(flat_direct - flat_factor(eta)) < 1e-6
shift_flat = coulomb / (eps_s * length) * flat_factor(eta)

# Polar phonons: closed form against explicit sum over dot levels
ratio = phonon / hw
phonon_factor = ratio * beta(ratio, 0.5) / sqrt(2 * pi)
q = np.linspace(0, 30, 601)
levels = np.arange(801)
mean_inverse = (poisson.pmf(levels[None, :], q[:, None]**2 / 2)
                / (levels + ratio)).sum(axis=1)
tail = 2 / q[-1]       # integrand tends to 2/q^2 beyond the grid
phonon_sum = ratio / pi * (simpson(mean_inverse, x=q) + tail)
assert abs(phonon_sum - phonon_factor) < 1e-4
static_limit = 1e-6 * beta(1e-6, 0.5) / sqrt(2 * pi)
assert abs(static_limit - j_formula / 2) < 1e-5
polaron = -coulomb / length * (1/eps_inf - 1/eps_s) * phonon_factor


# Dielectric mismatch: charge at the centre of a sphere
def mismatch(eps_out):
    return coulomb / (2 * radius) * (1 / eps_out - 1 / eps_s)


def field_energy_difference(eps_out):
    def density(r_nm):
        r = r_nm * 1e-9
        disp = const.e / (4 * pi * r**2)
        return (disp**2 / (2 * const.epsilon_0)
                * (1/eps_out - 1/eps_s) * 4 * pi * r**2
                * 1e-9 / const.e * 1e3)
    # substitution r = radius/t maps the outer region to 0 < t < 1
    return quad(lambda t: density(radius / t) * radius / t**2, 1e-9, 1)[0]


assert abs(field_energy_difference(eps_oxide) / mismatch(eps_oxide) - 1) < 1e-6

# Band nonparabolicity, leading order: minus <T^2>/gap, T = kinetic energy
padded = np.concatenate(([0.0], u0, [0.0]))
t_squared = h0 * np.sum((np.diff(padded, 2) / (2 * h0**2))**2)
assert abs(t_squared - 15 / 16) < 1e-4
nonparabolic = -15 / 16 * hw**2 / gap

# Parabola cut off at the barrier height, first order
r_cut = sqrt(2 * barrier / hw)
cut_shift = hw * quad(lambda r: shell(r) * (barrier / hw - r*r / 2),
                      r_cut, r_cut + 5, epsabs=0)[0]


# Thermal share outside the ground level, one electron, parabolic band
def excited_share(kelvin):
    y = hw / (const.k * kelvin / const.e * 1e3)
    return -np.expm1(3 * np.log1p(-np.exp(-y)))


n = np.arange(400)
partition = np.sum((n+1) * (n+2) / 2
                   * np.exp(-n * hw / (const.k * 300 / const.e * 1e3)))
assert abs(excited_share(300) - (1 - 1 / partition)) < 1e-10

mu_two = two_electron_relative_energy(lam)
second_eig = 1.5 + j_formula * lam - 3 * s_formula * lam**2
second_tot = 1.5 + j_formula * lam / 2 - s_formula * lam**2

print(f"J coefficient: formula {j_formula:.6f}, integral {j_direct:.6f}")
print(f"eigenvalue slope in lam, numerical: {slope_eig:.5f}")
print(f"total-energy slope in lam, numerical: {slope_tot:.5f}")
print(f"two-electron addition slope, numerical: {slope_two:.5f}")
print(f"S: closed form {s_formula:.6f}, series {s_series:.6f}")
print(f"eigenvalue lam^2 coefficient: formula {-3*s_formula:.5f},"
      f" numerical {curve_eig:.5f}")
print(f"energy lam^2 coefficient: formula {-s_formula:.5f},"
      f" numerical {curve_tot:.5f}")
print(f"input mass: {mass} electron masses")
print(f"input static and fast permittivity: {eps_s}, {eps_inf}")
print(f"input oscillator length: {length} nm")
print(f"e^2/(4 pi epsilon0): {coulomb:.2f} meV nm")
print(f"hbar omega: {hw:.3f} meV")
print(f"effective Bohr radius: {bohr:.3f} nm; lam: {lam:.4f}")
print(f"exact one-electron energy: {1.5*hw:.3f} meV")
print(f"first-order spurious shift J: {shift:.3f} meV"
      f" = {shift*1e-3:.5f} eV")
print(f"J / hbar omega: {shift/hw:.4f}")
print(f"first-order total-energy error J/2: {shift/2:.3f} meV")
print(f"self-consistent eigenvalue: {eig_fine*hw:.3f} meV")
print(f"self-consistent eigenvalue error: {(eig_fine-1.5)*hw:.3f} meV")
print(f"second-order eigenvalue error: {(second_eig-1.5)*hw:.3f} meV")
print(f"self-consistent total energy: {total_fine*hw:.3f} meV")
print(f"self-consistent energy error: {(total_fine-1.5)*hw:.3f} meV")
print(f"second-order energy error: {(second_tot-1.5)*hw:.3f} meV")
print(f"half-occupation eigenvalue: {eig_half*hw:.3f} meV")
print(f"mesh-halving eigenvalue shift: {(eig_fine-eig)*hw:.1e} meV")
print(f"Gaussian-basis Hartree eigenvalue: {eig_gauss*hw:.3f} meV")
print(f"eigenvalue with exact exchange: {eig_cured*hw:.3f} meV")
print(f"true second-electron addition energy: {mu_two*hw:.3f} meV")
print(f"J with fast permittivity: {shift*eps_s/eps_inf:.3f} meV")
print(f"flattened dot l_z/l = {eta}: J = {shift_flat:.3f} meV,"
      f" ratio {shift_flat/shift:.4f}")
print(f"planar-limit J coefficient: {flat_factor(0):.5f}")
print(f"input phonon energy: {phonon} meV; ratio r: {ratio:.4f}")
print(f"phonon polarization shift: {polaron:.3f} meV")
print(f"input mismatch radius: {radius} nm")
print(f"mismatch for central charge, outside permittivity {eps_buried}:"
      f" {mismatch(eps_buried):.3f} meV")
print(f"mismatch for central charge, outside permittivity {eps_oxide}:"
      f" {mismatch(eps_oxide):.3f} meV")
print(f"input gap: {gap} meV; leading nonparabolic shift: {nonparabolic:.3f} meV")
print(f"input barrier: {barrier} meV, reached at {r_cut*length:.2f} nm")
print(f"first-order barrier cutoff shift: {cut_shift:.1e} meV")
print(f"excited share at {temperature} K: {excited_share(temperature):.1e}")
print(f"excited share at 300 K, parabolic band: {excited_share(300):.4f}")
print("OK")
```

It prints:

```
J coefficient: formula 0.797885, integral 0.797885
eigenvalue slope in lam, numerical: 0.79793
total-energy slope in lam, numerical: 0.39895
two-electron addition slope, numerical: 0.79789
S: closed form 0.014094, series 0.014094
eigenvalue lam^2 coefficient: formula -0.04228, numerical -0.04229
energy lam^2 coefficient: formula -0.01409, numerical -0.01410
input mass: 0.07 electron masses
input static and fast permittivity: 13.0, 11.0
input oscillator length: 5.0 nm
e^2/(4 pi epsilon0): 1439.96 meV nm
hbar omega: 43.543 meV
effective Bohr radius: 9.828 nm; lam: 0.5088
exact one-electron energy: 65.314 meV
first-order spurious shift J: 17.676 meV = 0.01768 eV
J / hbar omega: 0.4059
first-order total-energy error J/2: 8.838 meV
self-consistent eigenvalue: 82.534 meV
self-consistent eigenvalue error: 17.220 meV
second-order eigenvalue error: 17.199 meV
self-consistent total energy: 73.998 meV
self-consistent energy error: 8.684 meV
second-order energy error: 8.679 meV
half-occupation eigenvalue: 74.035 meV
mesh-halving eigenvalue shift: 7.3e-05 meV
Gaussian-basis Hartree eigenvalue: 82.534 meV
eigenvalue with exact exchange: 65.314 meV
true second-electron addition energy: 82.173 meV
J with fast permittivity: 20.890 meV
flattened dot l_z/l = 0.5: J = 21.374 meV, ratio 1.2092
planar-limit J coefficient: 1.25331
input phonon energy: 36.0 meV; ratio r: 0.8268
phonon polarization shift: -2.992 meV
input mismatch radius: 10.0 nm
mismatch for central charge, outside permittivity 12.0: 0.462 meV
mismatch for central charge, outside permittivity 4.0: 12.461 meV
input gap: 1400.0 meV; leading nonparabolic shift: -1.270 meV
input barrier: 300.0 meV, reached at 18.56 nm
first-order barrier cutoff shift: -1.0e-04 meV
excited share at 4.0 K: 4.1e-55
excited share at 300 K, parabolic band: 0.4598
OK
```
